\section*{Electric-quadrupole K-edge absorption and its t2g–eg separation in cubic symmetry, part 2}

The problem is how electric dipole (E1) and electric quadrupole (E2) absorption from a spherical 1s function depends on the direction and polarization of the light at a site of octahedral symmetry $O_h$. The light has wavevector $\mathbf k=k\hat{\mathbf k}$, $k=\omega/c$, and polarization $\boldsymbol\varepsilon$, possibly complex, with $\sum_i|\varepsilon_i|^2=1$ and $\boldsymbol\varepsilon\cdot\hat{\mathbf k}=0$. Position $\mathbf r$ is measured from the absorbing nucleus, and components are along the cubic axes. Formulas are in SI units; numerical work uses atomic units where stated.

The momentum form uses $P_f=\langle f|e^{i\mathbf k\cdot\mathbf r}\,\boldsymbol\varepsilon\cdot\mathbf p|1s\rangle$. To first order in $k$, if $|1s\rangle$ and $|f\rangle$ are eigenstates of one local Hamiltonian,
\begin{equation}
 P_f\simeq im\omega\,M_f,\qquad
 M_f=\langle f|\,\boldsymbol\varepsilon\cdot\mathbf r
 +\tfrac{i}{2}(\boldsymbol\varepsilon\cdot\mathbf r)(\mathbf k\cdot\mathbf r)\,|1s\rangle .
 \label{eq:operator}
\end{equation}
Here $m$ is the electron mass. The length form of the cross section per core electron, with fine-structure constant $\alpha$, is
\begin{equation}
 \sigma(\omega)=4\pi^2\alpha\hbar\omega\sum_f|M_f|^2\,
 \delta(E_f-E_{1s}-\hbar\omega).
 \label{eq:sigr}
\end{equation}

The normalized real d functions $D_\mu$ are $xy,yz,zx$ (t2g) and $v=x^2-y^2$, $u=3z^2-r^2$ (eg). The geometric factors are
\begin{equation}
\begin{aligned}
 q_{xy}&=\varepsilon_x\hat k_y+\varepsilon_y\hat k_x,\quad
 q_{yz}=\varepsilon_y\hat k_z+\varepsilon_z\hat k_y,\quad
 q_{zx}=\varepsilon_z\hat k_x+\varepsilon_x\hat k_z,\\
 q_v&=\varepsilon_x\hat k_x-\varepsilon_y\hat k_y,\qquad
 q_u=\sqrt3\,\varepsilon_z\hat k_z .
\end{aligned}
\label{eq:q}
\end{equation}
With $R_{1s}$ the radial 1s function and $g_{f\mu}(r)$ the coefficient of $D_\mu$ in the final orbital,
\begin{equation}
 \langle f|(\boldsymbol\varepsilon\cdot\mathbf r)(\hat{\mathbf k}\cdot\mathbf r)|1s\rangle
 =\frac1{\sqrt{15}}\sum_\mu q_\mu R_{f\mu},\qquad
 R_{f\mu}=\int_0^\infty g_{f\mu}^*\,R_{1s}\,r^4\,dr .
 \label{eq:amp}
\end{equation}
The single angular variable is
\begin{equation}
 \Lambda=\sum_i|\varepsilon_i|^2\hat k_i^2 .
 \label{eq:lambda}
\end{equation}

The closing table also lists an earlier test of the E1 and E2 amplitudes against the full plane wave, for 1s to 3p and 1s to 3d in a hydrogenic ion with nuclear charge $Z=22$.

\subsection{Sum over a degenerate level}

Let $P$ project on all orbitals of one energy level, for a nonmagnetic system with an $O_h$ site. For operators $O_\mu=r^2D_\mu$, the products of amplitudes summed over the level are
\begin{equation}
 K_{\mu\nu}=\sum_{f}\langle f|O_\mu|1s\rangle\langle f|O_\nu|1s\rangle^*
 =\langle1s|O_\nu P O_\mu|1s\rangle .
 \label{eq:k}
\end{equation}
A symmetry operation leaves both $P$ and $|1s\rangle$ unchanged, so $K$ keeps its value when the operation is applied to $O_\mu$ and $O_\nu$ together. An element between functions of opposite sign under some operation is therefore zero.

A twofold rotation about $z$ leaves $xy$ unchanged and reverses $yz$ and $zx$; the rotations about $x$ and $y$ act correspondingly. This removes every element between different t2g functions. Each t2g function is reversed by two of these rotations, whereas $u$ and $v$ are unchanged by all three, so t2g--eg elements vanish. Exchange of $x$ and $y$ reverses $v$ but not $u$, so $K_{uv}=0$.

The threefold rotation permutes $xy,yz,zx$ and makes their diagonal elements equal. Under $x\to y\to z\to x$ the function $u$ becomes proportional to $2x^2-y^2-z^2$, and comparison of coefficients gives
\begin{equation}
 \frac{2x^2-y^2-z^2}{2\sqrt3}
 =-\frac12\,\frac{2z^2-x^2-y^2}{2\sqrt3}
 +\frac{\sqrt3}{2}\,\frac{x^2-y^2}{2}.
\end{equation}
Invariance requires $K_{uu}=\frac14K_{uu}+\frac34K_{vv}$, hence $K_{uu}=K_{vv}$. Two constants remain, which are conveniently defined by
\begin{equation}
 S_t=\sum_f|\langle f|xy|1s\rangle|^2,\qquad
 S_e=\sum_f\left|\langle f|\tfrac12(x^2-y^2)|1s\rangle\right|^2 .
\end{equation}
They equal $\frac1{15}\sum_f|R_{f,xy}|^2$ and $\frac1{15}\sum_f|R_{f,v}|^2$. For a t2g level $S_e=0$, since its partners are reversed by twofold rotations that leave the eg functions unchanged. For an eg level $S_t=0$ for the same reason.

The dipole operators $x,y,z$ are treated likewise. Twofold rotations remove cross products and the threefold rotation equates the diagonal elements, so
\begin{equation}
 \sum_f|\langle f|\boldsymbol\varepsilon\cdot\mathbf r|1s\rangle|^2
 =S_p\sum_i|\varepsilon_i|^2=S_p,\qquad
 S_p=\sum_f|\langle f|x|1s\rangle|^2 .
\end{equation}
Under inversion at the site the E1 operator is odd and the E2 operator even, while $P$ and $|1s\rangle$ are unchanged. The E1--E2 cross term therefore vanishes in the sum over a level. In a molecule the states can be chosen with definite parity, and each then carries only one of the two amplitudes. A Bloch state at a general wavevector has no definite parity and can carry both; the cross terms then cancel between opposite wavevectors.

\subsection{The geometric weights}

The t2g weight is
\begin{align}
 \sum_{t2g}|q_\mu|^2
 &=\sum_{i<j}|\varepsilon_i\hat k_j+\varepsilon_j\hat k_i|^2
 =\sum_{i\ne j}|\varepsilon_i|^2\hat k_j^2
 +\sum_{i\ne j}\varepsilon_i\varepsilon_j^*\hat k_i\hat k_j\nonumber\\
 &=(1-\Lambda)+\left(|\boldsymbol\varepsilon\cdot\hat{\mathbf k}|^2-\Lambda\right)
 =1-2\Lambda .
\end{align}
Each sum over $i\ne j$ is the full double sum minus its diagonal $\Lambda$. For the eg weight use $a_i=\varepsilon_i\hat k_i$ and $|a_x+a_y|^2=|a_z|^2$:
\begin{align}
 |q_v|^2+|q_u|^2
 &=|a_x-a_y|^2+3|a_z|^2\nonumber\\
 &=2|a_x|^2+2|a_y|^2-|a_x+a_y|^2+3|a_z|^2=2\Lambda .
\end{align}
The weights add to one. Neither can be negative, so $0\le\Lambda\le\frac12$.

The angular factor of a level in Eq.~\eqref{eq:sigr} is thus
\begin{equation}
 \boxed{\;\sum_f|M_f|^2=S_p+\frac{k^2}{4}
 \left[S_t(1-2\Lambda)+2\Lambda S_e\right]\;}
 \label{eq:result}
\end{equation}
with E1 and E2 each kept at its leading order. The factor $k^2/4$ is $|i/2|^2$ times the $k^2$ from $\mathbf k\cdot\mathbf r$.

\subsection{Geometries}

For $\hat{\mathbf k}\parallel[001]$ transversality gives $\varepsilon_z=0$, so $\Lambda=0$ for linear and circular polarization alike: E2 reaches t2g alone. For $\hat{\mathbf k}\parallel[111]$ every $\hat k_i^2$ is $1/3$, so $\Lambda=1/3$ for every polarization and the t2g and eg weights are $1/3$ and $2/3$. Rotating the polarization about either direction changes nothing.

For $\hat{\mathbf k}\parallel[110]$, let linear polarization make an angle $\varphi$ with $[1\bar10]$, turning towards $[001]$:
\begin{equation}
 \boldsymbol\varepsilon=\frac{\cos\varphi}{\sqrt2}(1,-1,0)+\sin\varphi\,(0,0,1),
 \qquad \Lambda=\tfrac12\cos^2\varphi .
\end{equation}
The t2g weight is $\sin^2\varphi$ and the eg weight $\cos^2\varphi$. One crystal setting therefore gives both pure cases, at $\varphi=90^\circ$ and $\varphi=0$.

For random orientation, first average over polarization at fixed $\hat{\mathbf k}$. The two transverse directions give $\langle|\varepsilon_i|^2\rangle=(1-\hat k_i^2)/2$. With $\langle\hat k_i^4\rangle=1/5$,
\begin{equation}
 \langle\Lambda\rangle=\tfrac12\sum_i\langle\hat k_i^2-\hat k_i^4\rangle
 =\tfrac12\left(1-\tfrac35\right)=\tfrac15 ,
\end{equation}
so the mean weights are $3/5$ for t2g and $2/5$ for eg. They follow the numbers of orbitals.

The bracket in Eq.~\eqref{eq:result} can be written $S_t+2\Lambda(S_e-S_t)$. If an unknown isotropic background overlaps the E2 signal, angular variation determines the difference $S_e-S_t$ at that energy, but not the two strengths separately. When the levels are resolved, the sign of the variation identifies them: a t2g line weakens and an eg line grows as $\Lambda$ increases.

\subsection{Evaluation in PAW and ultrasoft calculations}

In the projector augmented-wave (PAW) method the all-electron orbital is
\begin{equation}
 |\psi_f\rangle=|\tilde\psi_f\rangle+\sum_j
 \left(|\phi_j\rangle-|\tilde\phi_j\rangle\right)\langle p_j|\tilde\psi_f\rangle ,
\end{equation}
where $\phi_j$, $\tilde\phi_j$ and $p_j$ are all-electron partial waves, pseudo partial waves and projectors. Suppose that the 1s function lies inside the augmentation sphere and that there $\tilde\psi_f=\sum_j\tilde\phi_j\langle p_j|\tilde\psi_f\rangle$. In the matrix element of a local operator $O$ the two pseudo contributions cancel:
\begin{equation}
 \langle\psi_f|O|1s\rangle=\sum_j\langle\tilde\psi_f|p_j\rangle
 \langle\phi_j|O|1s\rangle .
 \label{eq:paw}
\end{equation}
An ultrasoft calculation can use the same expression if all-electron partial waves are supplied for the reconstruction. Writing a d partial wave as $\phi_n(r)D_\mu$, with real $\phi_n$,
\begin{equation}
 R_{f\mu}=\sum_n\langle\tilde\psi_f|p_{n\mu}\rangle
 \int\phi_nR_{1s}\,r^4\,dr .
\end{equation}
The E1 amplitude uses the $l=1$ projections with $\int\phi_nR_{1s}r^3dr$ and the factor $1/\sqrt3$, from $\sqrt{4\pi/3}\,/\sqrt{4\pi}$. If the code stores $r\phi_n$ and $rR_{1s}$, two powers of $r$ are already included.

Completeness is an approximation with few partial waves. As a test in a screened model potential, d waves at 0 and 0.2 hartree were combined to match the value and slope of the 0.1 hartree wave at 1.5 bohr. The core integral then had a relative error of $3.4\times10^{-3}$. This concerns the partial-wave span; it does not test a particular projector set.

The sum in Eq.~\eqref{eq:k} must include every partner of a level. In a crystal it must also include every Bloch wavevector related by symmetry. An irreducible set of wavevectors has to be symmetrized before Eq.~\eqref{eq:result} is applied.

\subsection{Worked example: octahedral TiF$_6^{2-}$}

The isolated ion has a chosen Ti--F distance of 1.85 \AA. Its orbitals come from nonrelativistic PBE with the def2-SVP basis and density fitting, without a core hole. The core function in the transition integrals is a Slater 1s function with exponent 21.7 bohr$^{-1}$. The photon energy is the Kohn--Sham orbital difference, 4835 eV or 177.69 hartree for t2g, with no correction to an experimental edge. The eg level lies 2.9 eV higher.

Define the oscillator strength per electron at fixed polarization as $2\omega\sum_f|M_f|^2$ in atomic units, which is proportional to the integrated cross section of Eq.~\eqref{eq:sigr}. For two 1s electrons the E2 oscillator strength of a level is then
\begin{equation}
 f=2\times2\omega\times\frac{k^2}{4}\,S=\omega k^2S,\qquad k=\alpha\omega ,
 \label{eq:f}
\end{equation}
where $S$ is the bracket in Eq.~\eqref{eq:result}. The calculation gives $S_t=3.541\times10^{-8}$ and $S_e=4.038\times10^{-8}$ bohr$^4$. The four digits serve only to follow the arithmetic. These integrals sample the d functions close to the nucleus, and their convergence with the basis set is not established here. They depend strongly on the core function: with the computed Kohn--Sham 1s orbital, integrated within 1.2 bohr of the nucleus, $S_t$ is about $1.8\times10^{-8}$ bohr$^4$ in the length form and $5.0\times10^{-8}$ bohr$^4$ in the momentum form, with $S_e/S_t$ equal to 1.23 and 1.14. The absolute strengths are thus uncertain by about a factor of two. The Slater function is not an eigenstate of the Kohn--Sham Hamiltonian, so in this example Eq.~\eqref{eq:operator} defines an approximation; the momentum form with the same Slater function gives E2 strengths about 14\% larger. With $k=1.2966$ bohr$^{-1}$, the pure t2g geometry has
\begin{equation}
 f_t=177.69\times(1.2966)^2\times3.541\times10^{-8}=1.06\times10^{-5}.
\end{equation}
The pure eg geometry has $f_e=1.21\times10^{-5}$. The ratio $S_e/S_t=1.14$ accounts for nearly all of the difference; the 2.9 eV shift changes $\omega^3$ by about 0.2\%. The calculation does not determine why $S_e$ exceeds $S_t$.

For $\hat{\mathbf k}\parallel[110]$ and $\varphi=30^\circ$ the strengths are
\begin{equation}
 f_t\sin^2\varphi=0.26\times10^{-5},\qquad
 f_e\cos^2\varphi=0.91\times10^{-5}.
\end{equation}
The orientation averages are $\frac35f_t=0.63\times10^{-5}$ and $\frac25f_e=0.48\times10^{-5}$. Direct three-dimensional integration over the computed orbitals reproduces these angular laws, as the numerical check shows.

For scale, the lowest empty t1u level lies 8.6 eV above t2g and has an E1 strength of $2.3\times10^{-3}$. With the Slater core function the pure t2g strength is 0.45\% of this value; with the Kohn--Sham 1s orbital in the length form it is about half of that. In the isolated dianion these orbital energies are all positive: about $+3.6$ eV for the highest occupied orbital, $+8.9$ eV for t2g and $+17.5$ eV for t1u. The t2g, eg and t1u levels are therefore all finite-basis states, not bound levels or a resolved continuum. The example illustrates the angular laws; its strengths and the percentage are not predictions of peak heights. Since $f\propto\omega^3$ at fixed $S$, a small relative error in the photon energy is tripled in the E2 strength.

\subsection{Where the separation changes}

At a tetrahedral $T_d$ site the rotations used for the dipole are still present, so E1 remains isotropic. Without inversion, however, a t2 level can contain both p and d parts, and E1 can enter the same line as E2. For real orbitals the twofold and threefold rotations reduce their interference to a real constant times
\begin{equation}
 \mathrm{Re}\left[i\left(\varepsilon_x^*q_{yz}+\varepsilon_y^*q_{zx}
 +\varepsilon_z^*q_{xy}\right)\right]=0 .
\end{equation}
It vanishes because the inner bracket is a sum of terms such as $\hat k_z(\varepsilon_x^*\varepsilon_y+\varepsilon_y^*\varepsilon_x)$, which are real.

In an $O_h$ crystal whose absorbing sites have lower symmetry, crystal operations permute the sites. The argument after Eq.~\eqref{eq:k} then applies to the site sum: the strength still has two constants in the crystal axes, but they need not describe t2g and eg orbitals of one site.

A tetragonal distortion removes the relation between $z$ and the other axes. In the numerical test, a weak field proportional to $z^2$ splits the t1u level, and the lowest resulting dipole-allowed level responds to either $x$ or $z$ polarization, but not both. The dipole spectrum is then no longer isotropic at each energy.

Finally, the square of E2 is of order $k^2$, as is the interference of E1 with the next odd term of the plane-wave expansion. In $O_h$ that interference affects odd final states and leaves t2g and eg lines untouched. Where odd states overlap them in energy, it can also vary with $\Lambda$, because the next odd operator has an $l=3$ part. A measured $\Lambda$ dependence there cannot be assigned to E2 alone.

\section*{Table of computed values}
\begin{verbatim}
Hydrogenic ion, Z = 22, full operator against multipole form
  photon energy 1s-3l: 215.111 hartree
  wavenumber k: 1.5697 1/bohr
  relative error E1 (1s-3p): 2.86e-03
  relative error E2 (1s-3d): 8.54e-03
  same at k/100: E1 2.9e-07, E2 8.6e-07
Two-partial-wave error of core integral: 3.36e-03
TiF6(2-), PBE/def2-SVP
  Ti-F distance: 1.85 angstrom
  Slater exponent of Ti 1s: 21.7 1/bohr
  1s-t2g orbital energy difference: 4835.06 eV
  1s-t2g orbital energy difference: 177.6853 hartree
  eg - t2g splitting: 2.900 eV
  lowest t1u - t2g: 8.613 eV
  k at t2g line: 1.2966 1/bohr
  S_t: 3.5407e-08 bohr^4
  S_e: 4.0382e-08 bohr^4
  S_e/S_t: 1.1405
E2 oscillator strengths (dimensionless), direct quadrature
  k [001], eps [100]: t2g 1.0577e-05, eg 2.5e-35
  k [001], eps [110]: t2g 1.0577e-05, eg 1.4e-35
  k [001], eps circular: t2g 1.0577e-05, eg 4.6e-35
  k [110], phi  0 deg: t2g 3.6307e-35, eg 1.2085e-05
  k [110], phi 30 deg: t2g 2.6443e-06, eg 9.0639e-06
  k [110], phi 45 deg: t2g 5.2886e-06, eg 6.0426e-06
  k [110], phi 60 deg: t2g 7.9329e-06, eg 3.0213e-06
  k [110], phi 90 deg: t2g 1.0577e-05, eg 1.3038e-35
  orientation average: t2g 6.3463e-06, eg 4.8341e-06
  average weights: t2g 0.6000, eg 0.4000
E1 oscillator strength, lowest t1u level: 2.3311e-03
  ratio E2(t2g, k [001]) / E1(t1u): 4.5374e-03
Dipole anisotropy (x-z)/(x+z), tetragonal field: 1.0000
\end{verbatim}
